# The double logarithm in the bound-electron one-loop self-energy at order $\alpha(Z\alpha)^6$, part 3

The one-loop self-energy of an electron (mass $m$, infinitely heavy point nucleus, $\hbar=c=1$) contains $\frac\alpha\pi\frac{(Z\alpha)^6m}{n^3}(A_{62}L^2+A_{61}L+A_{60})$, $L=\ln(Z\alpha)^{-2}$. We seek $A_{62}$.

In atomic units, $\kappa=k/(Z\alpha)^2m$ for photon momentum $k$, $V=-1/r$, $h=p^2/2+V-E$, $G=(h+\kappa)^{-1}$. The integrand is $P=P_0+(Z\alpha)^2P_1$, $P_0=\langle p^iGp^i\rangle$. A term $(C/n^3)\ln\kappa/\kappa^2$ in $P_1$ gives $A_{62}=-C/3$. Part (c) excluded other sources of $L^2$ by power counting; its "triangle" is the area covered by the logarithms in $k$ and $r$.

$H'=H+(Z\alpha)^2H_R$, $H_R=-\frac{p^4}8+\frac\pi2\delta^3(\mathbf r)+\frac{\boldsymbol\sigma\cdot\mathbf L}{4r^3}$, changes $E,\phi$ by $E_1,\delta\phi$ at first order. With $\mathbf s=\nabla\phi$, $h\mathbf s=-\phi\nabla V$, $\mathbf g=Gh\mathbf s$, $\mathbf f=G\mathbf s=(\mathbf s-\mathbf g)/\kappa$, $w_{ia}=\partial_a(s_i-g_i)$:

$$P_0=\frac{\langle p^2\rangle}{\kappa}-\frac{\langle\mathbf s|h\mathbf s\rangle}{\kappa^2}+\frac{W(\kappa)}{\kappa^3},\quad W=\kappa\,\langle\phi\nabla V|G|\phi\nabla V\rangle,$$

$$\kappa^2a_1=-\frac{\kappa^2}{2}\langle\mathbf s-\mathbf g|\mathbf s-\mathbf g\rangle,\quad\kappa^2a_2=\kappa^2T^{ijab}\langle w_{ia}|G|w_{jb}\rangle,$$

$$\kappa^2b=\kappa\langle\nabla\nabla^2\phi|\mathbf s\rangle-\kappa\langle\nabla\nabla^2\phi|\mathbf g\rangle,$$

$$\kappa^2c_1=-2\kappa\int\delta\phi\,\nabla^2\phi+2\int\delta\phi\,\nabla\cdot(\kappa\mathbf g),\quad c_2=-\langle\mathbf f|H_R-E_1|\mathbf f\rangle.$$

The $p^4$ and $E_1$ parts of $\kappa^2c_2$ are $\tfrac12\int[\kappa\mathbf g+(E+1/r)(\mathbf s-\mathbf g)]^2+E_1\int(\mathbf s-\mathbf g)^2$. Here $T^{ijab}=\tfrac25\delta^{ij}\delta^{ab}-\tfrac1{10}(\delta^{ia}\delta^{jb}+\delta^{ib}\delta^{ja})$; $a_2$ is the Doppler term.

Integrals split at $\kappa^{-1/2}\ll r_0\ll1$. Outside, $G$ is local and $\kappa\mathbf g\to-\phi\nabla V$; an $r^{-3}$ integrand at order $\kappa^0$ gives $\ln\kappa$. The outer integrand of $b$ is $A$, that of $a_2$ combines $A,B_1,B_2$:

$$A:V_i\phi\,\partial_i\nabla^2\phi,\quad B_1=\phi_{ia}h\phi_{ia},\quad B_2=\nabla^2\phi\,h\nabla^2\phi,$$

with subscripts on $\phi,V$ denoting derivatives and $h\phi_{jb}=-(V_{jb}\phi+V_j\phi_b+V_b\phi_j)$. Part (f) used $h(F\phi)=-\frac12\phi\nabla^2F-\nabla F\cdot\nabla\phi$.

Spin currents crossing with $\mathbf p$: retarded magnetic (from $\pm\frac i2\boldsymbol\sigma\times\mathbf k\,(1\pm i\mathbf k\cdot\mathbf r)$), spin–orbit $\frac14\boldsymbol\sigma\times\nabla V$, and $\mathbf E_\perp$, of magnitude $\frac k4\boldsymbol\sigma\times\mathbf p$.

For S states, $\phi=u/(r\sqrt{4\pi})$, $\mathbf n=\mathbf r/r$, and $C=6+2-4-1+0=3$ (from $a_1,a_2,b,c_1,c_2$), so $A_{62}(nS)=-1$.

$H_D=\boldsymbol\alpha\cdot\mathbf p+\beta m+V$ has reference state $\psi$, energy $E_D$; $\gamma=\sqrt{1-(Z\alpha)^2}$. By part (a), negative-energy states give only non-negative powers of $k$ for $k\ll m$.

## (g) States with $l\ge1$

**Problem.** Find $A_{62}$ for $l\ge1$ and either value of $j$.

**Solution.** The integrand of part (b), the argument of part (c) and the method of splitting at $r_0$ in part (d) apply to any state, with a real basis for the magnetic sublevels. The cusp and the coefficients found in part (d) are those of S states. A term $\ln\kappa$ in $\kappa^2P_1$ needs an outer integrand $r^{-3}$ at order $\kappa^0$, or an explicit $\ln r$ whose inner integral is of order $\kappa^0$. Now $\phi=r^lY_l\,(1+O(r))$. Each term is counted in turn, and an integrand $r^{q}$ gives no logarithm if $q>-3$.

The quantities $W$ and $a_1$ have $(\nabla V)^2\phi^2\sim r^{2l-4}$. In $A$, and so in $b$, the Schrödinger equation gives $\nabla^2\phi\sim r^{l-1}$, so the integrand is of order $r^{-2}r^lr^{l-2}=r^{2l-4}$. In $B_2$ it is $r^{l-1}r^{-2}r^{l-1}=r^{2l-4}$. In $B_1$ the plain count is $\phi_{ia}V_{ia}\phi\sim r^{2l-5}$, which is harmless for $l\ge2$ but would be $r^{-3}$ for $l=1$. For $l=1$, however, the leading term of $\phi$ is linear in the coordinates and has no second derivative, so $\phi_{ia}=O(r^0)$, and both $\phi_{ia}V_{ia}\phi$ and $\phi_{ia}V_a\phi_i$ are $O(r^{-2})$.

For $c_1$, $\phi_0=0$ removes the contact term, and $\delta\phi=\frac12(E+1/r)\phi+\chi$ with $h\chi=\frac12(E+1/r)^2\phi-\frac{\langle\boldsymbol\sigma\cdot\mathbf L\rangle}{4r^3}\phi+E_1\phi$. From $\nabla^2(r^qY_l)=[q(q+1)-l(l+1)]r^{q-2}Y_l$ one finds $-\frac12\nabla^2(r^{l-1}Y_l)=l\,r^{l-3}Y_l$, so the spin–orbit source gives $\chi\sim r^{l-1}$. Sources of order $r^{l-2}$ are resonant with $q=l$ and give $r^l\ln r$. The outer integrand $\delta\phi\,\nabla V\cdot\nabla\phi$ is then $r^{2l-4}$. The explicit logarithm multiplies $\int r^lY_l\nabla\cdot(\kappa\mathbf g)\,d^3r$ with $\kappa\mathbf g\sim r^{l-2}$, which scales as $r^{2l}\sim\kappa^{-l}$ in the inner region and does not reach order $\kappa^0$.

In $c_2$ the bracket is of order $r^{l-2}$ and its square $r^{2l-4}$. The contact term is $-\frac\pi2|\kappa\mathbf f(0)|^2\to-\frac\pi2|\nabla\phi(0)|^2$, a finite constant for $l=1$ and zero above. The spin–orbit term is $\langle\kappa\mathbf f|\boldsymbol\sigma\cdot\mathbf L/4r^3|\kappa\mathbf f\rangle$ with $\kappa\mathbf f\to\nabla\phi$, which has components $l'=l\pm1$. For $l\ge2$ the integrand is $r^{2l-5}$ at worst. For $l=1$ the component $l'=0$ is annihilated by $\mathbf L$, and the component $l'=2$ starts at order $r$, because the gradient of the linear term is a constant. The integrand is $r^{-1}$.

The three spin currents cross with $\mathbf p$. Spin matrices and angular factors are constants and do not change the count. Let $W_{ab}=\kappa\langle V_a\phi|G|V_b\phi'\rangle$ for two sublevels $\phi,\phi'$ of the same $n,l$. For the spin–orbit current, $\kappa^2\langle V_a\phi|G|s'_b\rangle=\kappa\langle V_a\phi|s'_b\rangle+W_{ab}$, and the first matrix element has the convergent integrand $r^{2l-3}$. For the $\mathbf E_\perp$ current, $\kappa^3\langle s_a|G|s'_b\rangle$ is a polynomial plus $W_{ab}$, as in the expansion of $P_0$. For the retarded magnetic current, $h(r_a\phi)=-s_a$ by the product formula of part (f) with $F=r_a$, so $\langle r_a\phi|G=\langle r_a\phi|/\kappa+\langle s_a|G/\kappa$, and $\kappa^4\langle r_a\phi|G|s'_b\rangle$ is a polynomial plus $\kappa^3\langle s_a|G|s'_b\rangle$. All three reduce to $W_{ab}$, with outer integrand $r^{2l-4}$.

Every exponent is at least $-2$. So $C=0$ and

$$A_{62}=0\qquad(l\ge1,\ j=l\pm\tfrac12),$$

and for all states $A_{62}=-\delta_{l0}$. The constant term of $\kappa^2P_1$ is in general not zero, and it gives a single logarithm, $A_{61}L$. The $P_{1/2}$ states are no exception. Their Dirac small component behaves as $r^{\gamma-1}$ at the origin, but its density is already of order $(Z\alpha)^5$, so multiplied by $\nabla^2V$ it reaches order $(Z\alpha)^6$ without a radial logarithm and can enter only the constant term of $\kappa^2P_1$. Its logarithm costs a further $(Z\alpha)^2$.

## (h) Radial form and numerical values

**Problem.** Reduce the five terms to radial integrals for S states, and the spin-dependent terms to radial integrals for $l\ge1$, so that the coefficient of $\ln\kappa$ can be extracted from a numerical solution at large $\kappa$ without the rule of part (d).

**Solution.** For an S state, $\mathbf s=\mathbf n\,s(r)/(r\sqrt{4\pi})$ with $s=u'-u/r$, and $hs=-u/r^2$. Let $G_{l}=(-\frac12\partial_r^2+\frac{l(l+1)}{2r^2}-\frac1r-E+\kappa)^{-1}$, $g=G_1(-u/r^2)$ and $\varphi=s-g$. Then $W=-\kappa\int g\,u/r^2\,dr$, and $a_1$ and $c_2$ take the forms of parts (e) and (f) with $s,g$ in place of $\mathbf s,\mathbf g$. With $q=(\partial_r-1/r)[2(E+1/r)u]$, the non-polynomial part of $\kappa^2b$ is $\kappa\int qg\,dr$.

For $a_2$, put $F=\varphi/r$. Then $\partial_a(n_iF)=(\delta_{ia}-n_in_a)F/r+n_in_aF'=\frac13\delta_{ia}(F'+2F/r)+(n_in_a-\frac13\delta_{ia})(F'-F/r)$. The trace is an S wave with radial function $d_0=\varphi'+\varphi/r$, and the traceless part is a D wave with $d_2=\varphi'-2\varphi/r$ and $(nn-\frac13\delta):(nn-\frac13\delta)=\frac23$. With $X_l=\langle d_l|G_l|d_l\rangle$ the contraction with $T$ is $\frac3{10}(\frac13X_0+\frac23X_2)-\frac1{10}X_0=\frac15X_2$, so $\kappa^2a_2=\kappa^2X_2/5$. In the middle resolvent, between the two Doppler vertices, only D-wave states contribute. The two outer resolvents act on P waves.

For $c_1$, $\delta\phi=-G'H_R\phi$ with the reduced resolvent $G'$. Let $y$ solve $hy=\tau-u\langle u|\tau\rangle$ in the channel $l=0$, with $\tau=g'+g/r$ and $\langle u|y\rangle=0$. The non-polynomial part is $\kappa^2c_1=-2\kappa\langle u|H_R|y\rangle$, where $\langle u|p^4|y\rangle=4\int(E+1/r)u\,[hy+(E+1/r)y]\,dr$ and the contact term is $u'(0)y'(0)/8$. No property of $\delta\phi$ is used.

For $l\ge1$ the gradient has the channels $s_+=u'-(l+1)u/r$ in $l'=l+1$ and $s_-=u'+lu/r$ in $l'=l-1$, and the radial equation gives $hs_\pm=-u/r^2$ in both. Their weights are the squared norms of the $l\pm1$ components of $\mathbf nY_l$, $w_+=\frac{l+1}{2l+1}$ and $w_-=\frac l{2l+1}$, as follows from $\cos\theta P_l=[(l+1)P_{l+1}+lP_{l-1}]/(2l+1)$ by the addition theorem. The spin terms of part (g) are built from $\kappa\langle ur^{-2}|G_{l'}|ur^{-2}\rangle$ in each channel, from $\int(s_\pm-g_\pm)^2r^{-3}dr$ for $l'\ge1$, and from $\kappa\int uy\,r^{-3}dr$, where $y$ has the source $\tau=w_+[g_+'+(l+1)g_+/r]+w_-[g_-'-lg_-/r]$. That makes four integrals for 2P and five for 3D.

The radial equations were solved by a Galerkin method in B-splines of degree 9 on an exponentially spaced grid, at 40 values of $\kappa$ spaced geometrically from $10^3$ to $10^6$. Each quantity was fitted by least squares to 13 functions: $\kappa$, $\kappa^{1/2}$, $\ln\kappa$, $1$, the powers $\kappa^{-1/2},\kappa^{-1},\kappa^{-3/2},\kappa^{-2}$ each with and without $\ln\kappa$, and $\ln^2\kappa/\kappa$. For both 1S and 2S, $n^3$ times the fitted coefficient of $\ln\kappa$ is $-4.0000$ for $W$, $6.0000$ for $a_1$, $2.0000$ for $a_2$, $-4.0000$ for $b$, $-1.0000$ for $c_1$ and $0.0000$ for $c_2$, so that $C=3.0000$ and $-C/3=-1.0000$. Among the spin integrals the largest fitted coefficient, times $n^3$ and in magnitude, is $2.2\times10^{-9}$ for 2P and $1.1\times10^{-10}$ for 3D. These values concern $P_1$ as defined in part (b). They say nothing about the region $k\gtrsim m$, which rests on the argument of part (c).

## (i) The dipole terms from the Dirac equation

**Problem.** Relate $b+c_1+c_2$ for 1S to $R(\kappa)=\langle\psi|r^i(H_D-E_D+k)^{-1}r^i|\psi\rangle$, taken in atomic units with the full Dirac–Coulomb resolvent, and find the contribution of negative-energy states to $R$.

**Solution.** The spin-free current is $\mathbf j=\mathbf p-(Z\alpha)^2\mathbf p\,p^2/2=i[H',\mathbf r]$ for the spin-free part of $H'$, so $\mathbf j\phi'=ih'\mathbf r\phi'$ with $h'=H'-E'$ and $\phi'=\phi+(Z\alpha)^2\delta\phi$. From $h'=(h'+\kappa)-\kappa$ follows $h'G'_\kappa h'=h'-\kappa+\kappa^2G'_\kappa$ for $G'_\kappa=(h'+\kappa)^{-1}$, and

$$\langle j^iG'_\kappa j^i\rangle=\kappa^2\langle r^iG'_\kappa r^i\rangle-\kappa\langle r^2\rangle+\langle r^ih'r^i\rangle .$$

The left side at order $(Z\alpha)^2$ is $b+c_1+c_2$. The position operator transforms, with $X=\beta\boldsymbol\alpha\cdot\mathbf p/2m$, as $[X,r^i]=-i\beta\alpha^i/2m$, which is odd, and $\frac12[X,[X,r^i]]=\frac{i}{8m^2}[\boldsymbol\alpha\cdot\mathbf p,\alpha^i]=(\mathbf p\times\boldsymbol\sigma)^i/4m^2$, which is linear in the spin and drops for an S state at this order. Writing $R=R_0+(Z\alpha)^2R_1+(Z\alpha)^4R_2$, the difference $\kappa^3R_1-\kappa(b+c_1+c_2)$ is therefore a quadratic polynomial in $\kappa$.

The odd part couples to negative-energy states. In atomic units the speed of light is $1/Z\alpha$, the squared matrix element is $\alpha^i\alpha^i(Z\alpha)^2/4=\frac34(Z\alpha)^2$, and the denominator is $-2/(Z\alpha)^2$. The contribution is $-\frac38(Z\alpha)^4$, independent of $\kappa$ at this order, an instance of the analytic terms of part (a).

The third divided difference $\sum_iF(\kappa_i)/\prod_{j\ne i}(\kappa_i-\kappa_j)$ over four points is zero for a quadratic and one for $\kappa^3$. Applied to $\kappa^3(R-R_0)/(Z\alpha)^2$ it must tend, as $Z\alpha\to0$, to that of $\kappa(b+c_1+c_2)$, and its slope in $(Z\alpha)^2$ contains $-\frac38$. The terms dropped in part (h) are constants in $\kappa(b+c_1+c_2)$ and do not matter. To compute $R$, the vector $\mathbf r\psi$ is split into $p_{1/2}$ and $p_{3/2}$ channels with weights $\frac13$ and $\frac23$. In each, the small component is eliminated algebraically from the inhomogeneous radial Dirac equations, and the resulting positive second-order problem for the large component is solved in the same B-splines. For $\kappa=1,2,4,8$ the divided difference is $-0.0031305$ at $Z\alpha=0.01$ and $-0.0032401$ at $Z\alpha=0.02$, in atomic units. The slope is the difference divided by $0.0004-0.0001$, which is $-0.3654$ from the unrounded values. Subtracting the slope times $10^{-4}$ from the first value, again unrounded, gives $-0.0030939$, and the expressions of part (h) give $-0.0030940$. The slope differs from $-0.375$ by about $0.01$. Since $R$ is the sum of its negative- and positive-energy parts, and the corrections to $-\frac38$ are of relative order $(Z\alpha)^2$, this difference comes from the positive-energy states.

## (j) Size of the term in hydrogen and limits of validity

**Problem.** Evaluate the $A_{62}$ term for the 1S and 2S states of hydrogen with an infinitely heavy point nucleus, and state when the result ceases to describe the shift.

**Solution.** For $Z=1$ the term is $-\frac\alpha\pi\alpha^6L^2\,mc^2/n^3$. With $\alpha=7.2973525643\times10^{-3}$ and $mc^2/h=1.23558997\times10^{20}$ Hz,

$$L=\ln\alpha^{-2}=9.840487,\qquad L^2=96.83519,\qquad\frac\alpha\pi\alpha^6\frac{mc^2}{h}=43.33929\ \text{kHz}.$$

For 1S the product is $-43.33929\times96.83519\ \text{kHz}$, which is $-4.197$ MHz. For 2S it is divided by $2^3=8$, which gives $-0.5246$ MHz. For P, D and higher states the term is absent.

These numbers are one term of the expansion and not the whole correction of order $\alpha(Z\alpha)^6$. The terms $A_{61}L$ and $A_{60}$ are smaller by only $1/L$ and $1/L^2$ per unit coefficient, with $1/L\approx0.1$ in hydrogen, and their coefficients were not determined here. Because $A_{62}$ does not depend on $n$, the term cancels in the combination $n^3\Delta E(nS)-\Delta E(1S)$.

The derivation needs a wide window $(Z\alpha)^2m\ll k\ll m$. As $Z\alpha$ grows the window closes, $L$ falls toward zero, and the separation by powers of $L$ loses its meaning. The radial logarithm extends inward to $1/\sqrt{mk}$, which reaches the Compton wavelength $1/m$ at the upper end. The point-nucleus form of the cusp and of $\delta\phi$ is therefore adequate only if the nuclear radius is small compared with $1/m$. If the radius $R_N$ exceeds $1/m$, the radial logarithm stops growing at $k\sim1/(mR_N^2)$ and the triangle of part (c) is cut off. A finite nuclear mass changes $|\phi(0)|^2$ and the limits of both logarithms (the binding energy, the Bohr radius and the distance $1/\sqrt{mk}$) through the reduced mass, and adds recoil terms outside the expansion treated here.
